# A globally convergent Newton variable for the undoped double-gate equation

## 1. Scaling fixes the form of the equation

Consider a silicon film of thickness $t$ between two identical gates, each separated from it by a dielectric of thickness $t_{ox}$. The film is undoped, its electrons obey Boltzmann statistics, holes are neglected, and the channel is long enough for the potential $\psi$ to vary only across the film. Let $x=0$ be the midplane, $V$ the electron quasi-Fermi potential, $\Delta\phi$ the gate work-function offset from midgap silicon, and $\phi_t=kT/q$ with $q>0$. Define

$$u=\frac{\psi-V}{\phi_t},\qquad G=\frac{V_g-\Delta\phi-V}{\phi_t},\qquad \xi=\frac{2x}{t},\qquad r=\frac{\varepsilon_{si}t_{ox}}{\varepsilon_{ox}t}.$$

The electron density is $n_ie^u$. With $\lambda^2=\varepsilon_{si}kT/(q^2n_i)$, Poisson's equation becomes

$$\frac{d^2u}{d\xi^2}=\left(\frac{t}{2\lambda}\right)^2e^u .$$

At the face $\xi=1$ the normal displacement is continuous, $\varepsilon_{ox}(V_g-\Delta\phi-\psi)/t_{ox}=\varepsilon_{si}\,d\psi/dx$. Since $d/dx=(2/t)\,d/d\xi$, this reads $G-u(1)=2r\,u'(1)$.

There appear to be three dimensionless inputs: $G$, $t/\lambda$ and $r$. Adding a constant to $u$, however, multiplies $e^u$ by a constant. Setting $w=u+2\ln(t/2\lambda)$ gives

$$w''=e^w,\qquad w'(0)=0,\qquad G+2\ln\frac{t}{2\lambda}-w(1)=2r\,w'(1).$$

The condition at $\xi=0$ follows from mirror symmetry. Two inputs remain, $r$ and a shifted gate voltage, which we write as

$$v=\frac G2-\ln\left[\frac2t\sqrt{\frac{2\varepsilon_{si}kT}{q^2n_i}}\right],\qquad 2v+\ln2=G+2\ln\frac{t}{2\lambda}.$$

The scaled potential $w(\xi)$, and with it the dimensionless charge $w'(1)$, therefore depends on the inputs only through $v$ and $r$. The unscaled $u$ also needs the shift $2\ln(t/2\lambda)$.

## 2. The voltage equation

Multiply $w''=e^w$ by $w'$ and integrate from the midplane, where $w=w_0$ and $w'=0$:

$$\tfrac12w'^2=e^w-e^{w_0}.$$

For $\xi>0$ put $e^w=e^{w_0}\sec^2\theta$ with $\theta(0)=0$. The right side becomes $e^{w_0}\tan^2\theta$, so $w'=\sqrt2\,e^{w_0/2}\tan\theta$. Differentiating $w=w_0-2\ln\cos\theta$ gives $w'=2\theta'\tan\theta$. Comparison shows that $\theta'=e^{w_0/2}/\sqrt2$ is constant. Call it $\beta$. Then $e^{w_0}=2\beta^2$ and

$$w=\ln(2\beta^2)-2\ln\cos(\beta\xi),\qquad w'(1)=2\beta\tan\beta .$$

The potential is finite throughout the film if $0<\beta<\pi/2$. Inserting these expressions in the face condition gives

$$2v+\ln2-\ln2-2\ln\beta+2\ln\cos\beta=4r\beta\tan\beta,$$

and hence

$$\boxed{\ln\beta-\ln\cos\beta+2r\beta\tan\beta=v.}\tag{1}$$

This is an exact consequence of the stated classical model.

Gauss's law applied to both faces gives the electron sheet density

$$N=\frac{2\varepsilon_{si}}{q}\,\phi_t\,\frac2t\,(2\beta\tan\beta)=\frac{8\varepsilon_{si}\phi_t}{qt}\,\beta\tan\beta.\tag{2}$$

Two limits show what $\beta$ measures. For $v\to-\infty$, equation (1) gives $\beta\simeq e^v$. Using the definition of $v$,

$$N\simeq\frac{8\varepsilon_{si}\phi_t}{qt}\,e^{2v}
=\frac{8\varepsilon_{si}\phi_t}{qt}\,\frac{t^2q^2n_i}{8\varepsilon_{si}kT}\,e^G=n_it\,e^G .$$

The whole film volume conducts, with a flat potential. For $v\to+\infty$, $\beta$ approaches $\pi/2$ and $\beta\tan\beta\simeq v/(2r)$ to leading order: charge grows linearly with gate voltage, as in a capacitor. The cosine singularity is thus the strong-inversion limit itself.

## 3. Newton iteration in the original variable

Let $F_\beta(\beta)$ be the left side of (1) minus $v$. Its derivative is

$$F_\beta'=\frac1\beta+\tan\beta+2r(\tan\beta+\beta\sec^2\beta).$$

Starting from $\pi/4$, the first Newton iterate is

$$\beta_1=\frac\pi4+\frac{v-v_c}{D},$$

$$v_c=\ln\frac\pi4+\frac12\ln2+\frac{\pi r}{2},\qquad D=\frac4\pi+1+2r\left(1+\frac\pi2\right).$$

It stays in $(0,\pi/2)$ if and only if $|v-v_c|<\pi D/4$. Because $V_g$ changes by $2\phi_t$ per unit of $v$, the window has width $\pi\phi_tD$ in gate voltage. Outside it the first step already leaves the physical interval.

A start between the root and $\pi/2$ avoids this in strong inversion. The second derivative is

$$F_\beta''=-\frac1{\beta^2}+\sec^2\beta+4r\sec^2\beta\,(1+\beta\tan\beta),$$

which is positive when $\beta\ge1$. If the root also lies above 1, convexity makes the iterates descend to it without crossing. From a start close to $\pi/2$ they do so slowly. With $\delta=\pi/2-\beta$ small, $F_\beta\simeq\pi r/\delta$ and $F_\beta'\simeq\pi r/\delta^2$ as long as the pole dominates, so

$$\delta_{new}=\delta+\frac{F_\beta}{F_\beta'}\simeq2\delta .$$

The distance from the singularity merely doubles at each step.

## 4. A bounded map with balanced slopes

Boundedness alone does not cure the difficulty. The choice $\beta=\arctan e^y$ keeps $\beta$ in range, but in strong inversion the residual grows as $\pi re^y$. Far to the right of the root, $F/F'\simeq1$, and $y$ falls by about one unit per step; a start far to the left can overshoot exponentially.

A better variable makes the residual nearly linear at both ends. For every real $s$ define

$$L=\ln(1+e^s),\qquad T=\frac{L}{\pi r},\qquad \beta=\arctan T.\tag{3}$$

Since $T>0$, $\beta$ lies in $(0,\pi/2)$, and the singular point corresponds to $s=+\infty$. Because $\cos\beta=(1+T^2)^{-1/2}$, equation (1) becomes

$$F(s)=\ln\beta+\tfrac12\ln(1+T^2)+2r\beta T-v=0,\tag{4}$$

and no cosine is evaluated.

For $s\to-\infty$, $L\simeq e^s$ and $\beta\simeq T$, so

$$F\simeq s-\ln(\pi r)-v .$$

For $s\to+\infty$, $L\simeq s$. Since $\beta=\pi/2-\arctan(1/T)$, we have $\beta T\simeq\pi T/2-1$, and

$$F\simeq\ln\frac\pi2+\ln\frac{s}{\pi r}+s-2r-v=s+\ln\frac{s}{2r}-2r-v .$$

Both limiting slopes are 1. The left slope is 1 for any constant factor in front of $L$ in (3); the choice $1/(\pi r)$ makes the right slope 1 as well.

## 5. Slope bounds

Differentiate (4) with respect to $T$, using $d\beta/dT=1/(1+T^2)$, and multiply by $T$. Since $T/(1+T^2)=\sin\beta\cos\beta$ and $T^2/(1+T^2)=\sin^2\beta$,

$$T\frac{dF}{dT}=\frac{\sin\beta\cos\beta}{\beta}+\sin^2\beta+2rT(\beta+\sin\beta\cos\beta).$$

Define

$$g=\frac{\sin\beta\cos\beta}{\beta}+\sin^2\beta,\qquad \kappa=\frac2\pi(\beta+\sin\beta\cos\beta).$$

As $L=\pi rT$, the right side is $g+L\kappa$. Furthermore $1+e^s=e^L$, so $dL/ds=e^s/(1+e^s)=1-e^{-L}$, and

$$\frac{d\ln T}{ds}=H(L)=\frac{1-e^{-L}}L .$$

The product of the two factors is

$$F'(s)=gH+\kappa(1-e^{-L}).\tag{5}$$

Each ingredient can be bounded.

- The inequality $g\ge1$ is equivalent to $\sin\beta\cos\beta/\beta\ge\cos^2\beta$, that is, to $\tan\beta\ge\beta$, which holds on the interval.
- Since $\sin\beta\le\beta$, $g\le\cos\beta+1-\cos^2\beta=1+\cos\beta(1-\cos\beta)\le5/4$.
- Since $d\kappa/d\beta=(2/\pi)(1+\cos2\beta)\ge0$, $\kappa$ rises from 0 to 1.

Therefore

$$H+\kappa(1-e^{-L})\le F'(s)\le\tfrac54H+1-e^{-L}.\tag{6}$$

The upper bound is independent of $r$. In the lower bound, decreasing $r$ at fixed $L$ increases $T=L/(\pi r)$ and hence $\kappa$. A lower bound found at $r=2$ therefore covers all $0<r\le2$.

What remains is to bound two functions of the single variable $L$. They were evaluated at the midpoints of cells of width $0.001$ for $0<L<60$. To control the gaps, write $H=\int_0^1e^{-Lz}dz$, which gives $|H'|\le1/2$. At $r=2$,

$$0\le\frac{d\kappa}{dL}=\frac{4\cos^4\beta}{\pi^2r}\le\frac{2}{\pi^2}<0.21 .$$

The lower function in (6) then has slope magnitude below $0.5+0.21+1=1.71$, and the upper one below $0.625+1=1.625$. A margin of $1.8\times0.0005=0.0009$ covers both. For $L\ge60$ the product $\kappa(1-e^{-L})$ is increasing and already exceeds 0.99, while the upper function is at most $1+1.25/60$. The resulting bounds are

$$m=0.7442\le F'(s)\le M=1.4279,\qquad0<r\le2.\tag{7}$$

These are bounds, not the extreme slopes of a particular device.

## 6. Global convergence and error control

By (7), $F$ is strictly increasing with slope at least $m$, so it runs from $-\infty$ to $+\infty$ and has one root $s_*$. Let $e_k=s_k-s_*$. The mean value theorem gives $F(s_k)=F'(\eta_k)e_k$ for some $\eta_k$ between $s_k$ and $s_*$. The Newton step then yields

$$e_{k+1}=e_k-\frac{F(s_k)}{F'(s_k)}=e_k\left[1-\frac{F'(\eta_k)}{F'(s_k)}\right].$$

The slope ratio lies between $m/M$ and $M/m$. Of the two possible extremes, $M/m-1$ is at least as large as $1-m/M$, because their difference is $M/m+m/M-2\ge0$. Hence

$$|e_{k+1}|\le\left(\frac Mm-1\right)|e_k|\le0.919\,|e_k| .\tag{8}$$

In exact arithmetic, undamped Newton iteration converges from every real start when $0<r\le2$. Near the root, smoothness and nonzero slope give the usual quadratic law $e_{k+1}\simeq F''(s_*)e_k^2/[2F'(s_*)]$. The factor 0.919 is a worst-case guarantee, not an estimate of the speed.

The residual also certifies the answer. The mean value theorem gives $|s-s_*|\le|F(s)|/m$. Since $0<H\le1$,

$$|\Delta\ln T|\le|s-s_*|\le\frac{|F(s)|}{m}.\tag{9}$$

For the charge, (2) gives

$$\frac{d\ln N}{d\ln T}=1+\frac{\sin\beta\cos\beta}{\beta}<2,$$

so $|\Delta\ln N|\le2|F|/m$. These are errors in solving (1), apart from rounding; they say nothing about errors in the physical model.

Sensitivity to the input is also bounded. At the root, $d\ln T/dv=1/(g+L\kappa)\le1$, so an error $\delta v$ changes $\ln N$ by at most $2|\delta v|$. A gate-voltage error of 1 mV at 300 K is $\delta v=1/(2\times25.852)=0.0193$ and changes $N$ by at most about 4%. Subthreshold operation approaches this limit.

The algorithm is as follows.

1. Compute $v$ and start from $s_0=v+\ln(\pi r)$, the weak-inversion solution.
2. Evaluate $L=\max(s,0)+\ln(1+e^{-|s|})$, which cannot overflow. In double precision it underflows to zero for $s$ below about $-745$, where (4) cannot be evaluated; there use the weak-inversion forms $F\simeq s-\ln(\pi r)-v$ and $F'\simeq1$. Compute $1-e^{-L}$ and the logarithms of $1+z$ with functions accurate for small arguments.
3. Evaluate (4) and (5), and replace $s$ by $s-F/F'$.
4. Stop when $|F|\le10^{-12}\max(1,|v|)$. Recover $\beta$ from (3) and $N$ from (2).

In strong inversion $s_0-s_*\simeq\ln(\pi s_*/2)-2r$, by comparison with the asymptotic form in Section 4. The start lies above the root when this is positive, as for the fin of Section 7, and below it otherwise, as at $r=2$ for $s_*$ below about 35. This discrepancy grows only logarithmically.

The iteration was tested at $r=0.01$, $0.42857$ and $2$, for $v=-30,0,5,60,2000$, from $s_0=-300,0,300,10^4$. Every run converged in at most 6 steps and satisfied (8) and (9) within rounding allowances. Compared with high-precision bisection of (1), the largest error in $\ln\tan\beta$ was $2.7\times10^{-12}$.

### The thick-dielectric limit

The restriction on $r$ is sufficient for the proof; it is not a demonstrated boundary of convergence. For $r\gg1$ there is a range with $L\gg1$ but $T\ll1$. There $g\simeq1$ and $\kappa\simeq4T/\pi=4L/(\pi^2r)$, so

$$F'\simeq\frac1L+\frac{4L}{\pi^2r}.$$

Its minimum is at $L=\pi\sqrt r/2$ and equals $4/(\pi\sqrt r)$. There $T=1/(2\sqrt r)$, consistent with the approximation. The slope is still 1 at the ends, so the slope ratio grows as $\sqrt r$ and the contraction argument eventually fails. For $r>2$ one should keep a bracket around the root and bisect whenever a Newton step leaves it. A bracket exists because the limits in Section 4 make $F$ run from $-\infty$ to $+\infty$ for every $r$, and the root is unique because (5) remains positive.

## 7. A 7 nm silicon fin

Take $t=7$ nm, 1 nm of SiO$_2$ on each face, relative permittivities 11.7 and 3.9, $T=300$ K, $n_i=10^{10}$ cm$^{-3}$, $\Delta\phi=0$ and $V=0$. Then

$$r=\frac{11.7\times1}{3.9\times7}=0.42857,$$

inside the certified range. At $V_g=0.8$ V,

$$v=\frac{0.8}{2\times0.025852}-9.7123=5.7604,$$

$$s_0=5.7604+\ln(0.42857\pi)=6.0578.$$

The iteration gives:

| Step | $s$ | $\beta$ (rad) | $F$ |
|---|---:|---:|---:|
| 0 | 6.057805 | 1.352175 | $1.29$ |
| 1 | 4.963849 | 1.306283 | $-1.79\times10^{-2}$ |
| 2 | 4.978629 | 1.307026 | $-3.84\times10^{-6}$ |
| 3 | 4.978632 | 1.307026 | $-1.78\times10^{-13}$ |

Taking the last row as the root, the errors in $s$ at steps 0, 1 and 2 are $1.08$, $-1.48\times10^{-2}$ and $-3.2\times10^{-6}$. At step 2 the certificate gives $3.84\times10^{-6}/0.7442=5.2\times10^{-6}$, which covers the actual error. On a grid of 501 voltages from 0 to 5 V, the standard start needed at most 3 steps. The upper part of that range exercises the solver and is not an operating range for a 1 nm oxide.

For raw Newton iteration from $\pi/4$, Section 3 gives $D=4.477$ and a window from 0.361 to 0.724 V. At 0.8 V the first iterate is 1.898 rad, beyond $\pi/2=1.571$. Starting instead at $\pi/2-10^{-6}$ takes 23 steps. The root has $\delta=0.264$, and $\log_2(0.264/10^{-6})\simeq18$, so doubling accounts for most of them.

The solution has $\tan\beta=3.7028$. Equation (2) gives

$$N=(1.9103\times10^{12})(1.3070)(3.7028)=9.245\times10^{12}\ \text{cm}^{-2}.$$

The surface potential is 0.5855 V and the centre potential 0.5160 V. The oxide field is $(0.8-0.5855)/1=0.2145$ V/nm, or 2.14 MV/cm. At 0.3 V the sheet density is $7.66\times10^8$ cm$^{-2}$, close to the flat-potential limit $n_ite^G=7.67\times10^8$ cm$^{-2}$.

As a test of the derivation, Poisson's equation was solved by finite volumes at 0.3, 0.8 and 1.5 V, with results on 1001 and 2001 nodes extrapolated to zero spacing. The largest relative charge difference from the closed form was $5.4\times10^{-9}$, and the largest potential difference $1.8\times10^{-7}kT/q$.

## 8. Model error in a real fin

The dimensions are illustrative, and numerical convergence does not make the classical density accurate. A self-consistent Schrödinger–Poisson calculation with hard walls, the two valley classes of a film with (100) faces (confinement masses $0.916m_0$ and $0.19m_0$) and Fermi occupation gives $6.68\times10^{12}$ cm$^{-2}$ at 0.8 V, 28% below the classical result. The classical model reaches that density at a gate voltage 75 mV lower. At 0.3 V the quantum density is $3.26\times10^8$ cm$^{-2}$, 57% below the classical one, equivalent to 22 mV. The lowest levels of the two classes then lie 8.4 and 40 meV above the band edge.

Classically, the surface density at 0.8 V is 2.5 times the effective band density, so Boltzmann statistics are not justified there. Within the quantum calculation, replacing Fermi by Boltzmann occupation raises $N$ by only about 2%, to $6.80\times10^{12}$ cm$^{-2}$. Most of the 28% reduction is therefore present before degeneracy is included. This reference itself omits wavefunction penetration into the oxide, exchange and correlation. Its numbers apply to (100) faces; many fins have (110) side faces, for which the confinement masses are different and the shifts must be recomputed.

A finite channel adds potential from its ends. In the subthreshold limit, where mobile charge is negligible, the slowest symmetric solution of Laplace's equation is $\cos(2bx/t)e^{-y/\ell}$, with $y$ the distance from one end and $\ell=t/(2b)$. If the oxide field is still taken as normal to the face, which requires $t_{ox}\ll\ell$, the face condition with zero added gate voltage gives $2rb\tan b=1$. For this fin $\ell=3.85$ nm. In a 20 nm channel, this mode retains a fraction $e^{-10/3.85}=0.0745$ of its end amplitude at mid-channel. For an illustrative amplitude of 0.5 V at each end, the two contributions add to about 75 mV, which is not small beside the 22 mV confinement shift found at 0.3 V.

Direct tunnelling, estimated by the WKB method with a 3.1 eV barrier, an oxide mass $0.4m_0$ and the attempt rate of the lowest level, gives roughly 80 A/cm$^2$ per face at 0.8 V. This applies the flat-well rate of the heavy-mass level to all electrons and errs low: summing over the self-consistent subbands, each with its own energy and attempt rate and with in-plane momentum ignored, gives about 200 A/cm$^2$, more than half of it from the light-mass valleys. The exponential dependence on barrier and thickness makes either figure an order-of-magnitude value. A thicker high-permittivity dielectric can keep the same capacitance while lengthening the tunnelling path, but its barrier is often lower, so the leakage must be estimated for the actual material.

Temperature matters strongly below threshold. At 358 K, with gate voltage, midgap alignment and a 1.12 eV gap held fixed, the classical density at 0.3 V rises from $7.66\times10^8$ to $5.07\times10^9$ cm$^{-2}$, a factor of 6.6. In real silicon the gap narrows on heating and $n_i$ rises faster; an empirical $n_i(T)$ gives a factor near 9. For $V=0$, holes can be dropped once $\psi$ exceeds a few $\phi_t$: their density relative to electrons is $e^{-2\psi/\phi_t}$, or $1.9\times10^{-7}$ at $\psi=0.2$ V. The ratio reaches 1 at $\psi=0$, where equation (1) no longer describes the net charge.

## Computed results

```
Film thickness: 7 nm
Oxide thickness per face: 1 nm
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Temperature: 300 K
Thermal voltage: 25.852 mV
Intrinsic density: 1e+10 cm^-3
Ratio r: 0.42857
Logarithmic offset in v: 9.712318
Certified range: largest r: 2
Slope lower bound m: 0.7442
Slope upper bound M: 1.4279
Contraction bound M/m - 1: 0.91873
Most Newton steps, remote starts: 6
Most Newton steps, standard start, 0 to 5 V: 3
Largest error of ln(tan beta) against bisection: 2.7e-12
Largest relative charge error against Poisson grid: 5.4e-09
Largest potential error against Poisson grid: 1.8e-07 kT/q
Raw Newton from pi/4, window lower edge: 0.3606 V
Raw Newton from pi/4, window upper edge: 0.7242 V
Raw first iterate at 0.8 V: 1.8983 rad
Raw steps at 0.8 V from pi/2 - 1e-6: 23
Scaled voltage v at 0.8 V: 5.760373
Step 0: s = 6.057804830, beta = 1.352174758 rad, F = 1.29e+00
Step 1: s = 4.963848881, beta = 1.306282519 rad, F = -1.79e-02
Step 2: s = 4.978628591, beta = 1.307025611 rad, F = -3.84e-06
Step 3: s = 4.978631767, beta = 1.307025771 rad, F = -1.78e-13
tan(beta) at 0.8 V: 3.702840
Centre potential at 0.8 V: 0.51601 V
Surface potential at 0.8 V: 0.58552 V
Classical sheet density at 0.8 V: 9.2455e+12 cm^-2
Classical sheet density at 0.3 V: 7.6641e+08 cm^-2
Surface density / band density at 0.8 V: 2.5049
Lowest level, heavy confinement mass: 8.3768 meV
Lowest level, light confinement mass: 40.388 meV
Quantum Fermi sheet density at 0.8 V: 6.6817e+12 cm^-2
Quantum Boltzmann sheet density at 0.8 V: 6.8009e+12 cm^-2
Quantum Fermi sheet density at 0.3 V: 3.2605e+08 cm^-2
Equivalent gate shift at 0.8 V: 75.065 mV
Equivalent gate shift at 0.3 V: 22.109 mV
Oxide field at 0.8 V: 2.1448 MV/cm
WKB transmission at 0.8 V: 1.4e-05
Rough tunnelling current density per face: 8.1e+01 A/cm^2
Short-channel decay length: 3.8507 nm
Half-channel decay factor, 20 nm channel: 0.0745
Hole/electron ratio at potential 0.2 V: 1.9e-07
Classical sheet density at 0.3 V and 358 K: 5.074e+09 cm^-2
```
